# AFQMC cost at fixed total error and fixed error per electron

## Problem

An auxiliary-field quantum Monte Carlo (AFQMC) calculation is to be repeated for larger and larger systems of the same kind. The number of electrons is $N$, and the basis grows in proportion to $N$. Two facts are given:

- the variance of the local energy is extensive, $\operatorname{Var}E_L=s^2N$, with $s^2$ independent of $N$;
- moving one walker by one time step costs $cN^p$, with $p=4$ or $p=3$.

How does the cost grow with $N$ if the standard error of the total energy is held at $\epsilon$? How does it grow if the standard error per electron is held at $e$? What else must be true for these answers to hold? Estimate the costs for a model whose noise can be measured.

## Solution

### What the two given facts mean

A walker is a Slater determinant $|\phi\rangle$ with a weight. With a trial state $|\Psi_T\rangle$, its local energy is

$$E_L(\phi)=\frac{\langle\Psi_T|H|\phi\rangle}{\langle\Psi_T|\phi\rangle},$$

and the energy estimate is the weighted average of $E_L$ over walkers and imaginary time.

The extensive variance is natural when $E_L$ is a sum of local contributions, $E_L=\sum_i\varepsilon_i$, with the number of terms proportional to $N$. Then

$$\operatorname{Var}E_L=\sum_i\Big[\sum_j\operatorname{Cov}(\varepsilon_i,\varepsilon_j)\Big].$$

If the fluctuations are correlated over a finite distance only, the bracket tends to a constant for a term inside a large uniform system. The sum over $i$ then gives a factor $N$, apart from end effects.

The step cost follows from counting index loops. Let the interaction be factorized into matrices $L^\gamma_{pq}$, with the numbers of orbitals and of labels $\gamma$ both proportional to $N$. Forming $\sum_\gamma x_\gamma L^\gamma_{pq}$ for sampled fields $x_\gamma$ runs over $\gamma,p,q$ and costs $N^3$. Applying this matrix to the occupied orbitals also costs $N^3$. The exchange energy needs

$$f^\gamma_{ij}=\sum_p\tilde L^\gamma_{ip}\Theta_{pj},$$

where $i,j$ label occupied orbitals, $\tilde L^\gamma$ is $L^\gamma$ with one index projected on the trial orbitals, and $\Theta$ holds the walker orbitals. There are four indices, hence $N^4$. If the energy is evaluated at a fixed rate per step, $p=4$ at large $N$.

The exponent becomes $p=3$ if the integrals can be compressed, at the required accuracy, to

$$(pr|qs)=\sum_{\mu\nu}X_{p\mu}X_{r\mu}Z_{\mu\nu}X_{q\nu}X_{s\nu},$$

with a number of labels $\mu$ proportional to $N$. For each spin, with Green's function $G$, the exchange energy is then

$$-\frac12\sum_{pqrs}(pr|qs)G_{ps}G_{qr}=-\frac12\sum_{\mu\nu}Z_{\mu\nu}A_{\mu\nu}A_{\nu\mu},\qquad A=X^{\mathsf T}GX.$$

Only matrix products and a double sum remain, so the cost is cubic.

### From variance to statistical error

The variance of one local energy does not fix the error of an average, because successive values are correlated. Take $W$ independent walkers, each followed for an imaginary time $T$ after equilibration, and let $C_N(u)$ be the covariance of two local energies of one walker separated by $u$. The variance of the average is

$$\sigma^2=\frac1{WT^2}\int_0^T\!\!d\tau\int_0^T\!\!d\tau'\,C_N(\tau-\tau')
=\frac1{WT}\int_{-T}^{T}\!\!du\left(1-\frac{|u|}{T}\right)C_N(u).$$

The second form holds because the line $\tau-\tau'=u$ has a length $T-|u|$, measured in $\tau'$, inside the square. For $T$ much longer than the memory of $C_N$, the bracket can be replaced by 1 and the limits by $\pm\infty$.

Here a further assumption enters: the memory must not grow with $N$. Define the correlation time

$$t_c=\int_{-\infty}^{\infty}\frac{C_N(u)}{C_N(0)}\,du .$$

Since $C_N(0)=s^2N$,

$$\boxed{\;\sigma^2=\frac{DN}{X},\qquad D=s^2t_c,\qquad X=WT.\;}$$

$X$ is the production walker time. The assumption is reasonable for a gapped system whose gap stays open. It can fail if the relevant gap closes with size, since slow fluctuations may then make $D$ grow.

Branching copies some walkers and removes others, so walkers are not strictly independent. $D$ is then defined by the observed error, $D=\sigma^2X/N$, and $t_c=D/s^2$ is an effective correlation time. The scaling needs this $D$ to be independent of $N$.

### The two targets

For a fixed total error, set $\sigma=\epsilon$:

$$X_{\rm tot}=\frac{DN}{\epsilon^2}.$$

For a fixed error per electron, set $\sigma/N=e$, that is $\sigma=Ne$:

$$X_{\rm per}=\frac{DN}{N^2e^2}=\frac{D}{e^2N}.$$

The first target needs more sampling in a larger system. The second needs less, because a large system averages over many of its own regions at once.

With time step $\Delta\tau$, production takes $X/\Delta\tau$ walker steps, each costing $cN^p$. At fixed $\Delta\tau$,

$$\boxed{\;C_{\rm tot}=\frac{cD}{\epsilon^2\Delta\tau}N^{p+1},\qquad
C_{\rm per}=\frac{cD}{e^2\Delta\tau}N^{p-1}.\;}$$

Thus quartic steps give $N^5$ and $N^3$, and cubic steps give $N^4$ and $N^2$. The ratio $C_{\rm tot}/C_{\rm per}=(Ne/\epsilon)^2$ does not depend on $p$. The two targets coincide at $N=\epsilon/e$.

The choice depends on the quantity wanted. An energy per electron of a bulk system calls for the second target. A local energy difference between two large systems, computed from independent runs, needs the total energies to a fixed error and calls for the first.

### Equilibration limits the gain

The law for $C_{\rm per}$ cannot continue to arbitrarily large $N$: it would eventually ask for less than one walker step. Before that, equilibration dominates. If $W$ walkers must first be propagated for a time $T_{\rm eq}$, the full cost at fixed error per electron is

$$C=\frac{cN^p}{\Delta\tau}\left[WT_{\rm eq}+\frac{D}{e^2N}\right].$$

The terms in the bracket are equal at

$$N_*=\frac{D}{e^2WT_{\rm eq}}.$$

Taking $WT_{\rm eq}$ out of the bracket leaves $1+N_*/N$. The local power of $N$ is therefore

$$\frac{d\ln C}{d\ln N}=p-\frac{N_*/N}{1+N_*/N}=p-\frac1{1+N/N_*}.$$

It is close to $p-1$ for $N\ll N_*$, equals $p-\tfrac12$ at $N_*$, and tends to $p$ for $N\gg N_*$. The formula needs the production time per walker, $T=T_{\rm eq}N_*/N$, to be long compared with $t_c$. For still larger $N$ it is only approximate: a single measurement on $W$ independent walkers has $\sigma^2=s^2N/W$, which already meets the target when $N\ge s^2/(We^2)$, and from there on the power is $p$. For very large systems a fixed error per electron therefore costs $N^4$ or $N^3$, not $N^3$ or $N^2$.

For a fixed total error the bracket is $WT_{\rm eq}+DN/\epsilon^2$. Production wins at large $N$, and the local power rises from $p$ to $p+1$. This holds for fixed $W$ and $T_{\rm eq}$. If the biases of the total energy are also to stay fixed, neither can be held constant: the residue of incomplete equilibration is extensive and decays exponentially in a gapped system, so $T_{\rm eq}$ must grow like $\ln N$, and the population-control bias grows with $N$ at fixed $W$. If population-control bias forces $W$ to grow faster than $N$, equilibration alone costs more than $N^{p+1}$.

### Fixed total bias needs a smaller time step

So far $\epsilon$ has been a statistical error. The time step adds a bias. A symmetric splitting $S(\Delta\tau)$ of $e^{-\Delta\tau H}$ obeys $S(\Delta\tau)S(-\Delta\tau)=1$, so its logarithm is odd in $\Delta\tau$:

$$\ln S(\Delta\tau)=-\Delta\tau\left[H+\Delta\tau^2H_2+O(\Delta\tau^4)\right].$$

The leading energy bias is therefore quadratic in $\Delta\tau$, provided the average over the fields reproduces the interaction factor exactly. It does so in the Hubbard model below, where the operators coupled to the fields commute. If noncommuting operators $\hat L_\gamma$ share one exponential $e^{\sqrt{\Delta\tau}\sum_\gamma x_\gamma\hat L_\gamma}$, the Gaussian average contains products such as $\hat L_\gamma\hat L_\delta\hat L_\gamma\hat L_\delta$ at order $\Delta\tau^2$, which are absent from the expansion of $e^{\Delta\tau\sum_\gamma\hat L_\gamma^2/2}$. One step is then in general wrong at order $\Delta\tau^2$, and the energy bias is linear in $\Delta\tau$. The quadratic case is followed here. For a local Hamiltonian, $H_2$ consists of nested commutators of local terms and is itself a sum of local terms. This suggests an extensive bias,

$$B=\kappa N\Delta\tau^2,$$

which is tested below for the model. Holding $|B|$ at $b$ requires

$$\Delta\tau=\left(\frac{b}{|\kappa|N}\right)^{1/2}.$$

If $D$ does not change with the step, production at fixed statistical error and fixed bias of the total energy costs

$$C=cN^p\,\frac{DN}{\epsilon^2}\left(\frac{|\kappa|N}{b}\right)^{1/2}
=\frac{cD}{\epsilon^2}\left(\frac{|\kappa|}{b}\right)^{1/2}N^{p+3/2}.$$

If the bias is instead extensive and linear in $\Delta\tau$, the step must shrink as $1/N$ and the power is $p+2$.

A fixed bias per electron means $b\propto N$. The step is then constant, and the power $p-1$ is unchanged.

A phaseless or similar constraint adds another bias. More sampling does not remove it, so $\epsilon$ does not include it.

### Weight fluctuations limit the system size

Let $f=\langle w\rangle^2/\langle w^2\rangle$ be the effective fraction of walkers with weights $w$. For independent fragments the weight is a product, $w=\prod_kw_k$, and both averages factorize. Hence $f=\prod_kf_k$, and $-\ln f$ is proportional to the number of fragments. If it also grows linearly with time, then without branching

$$f=e^{-\lambda N\tau}.$$

Branching resets the weights, but the copies it makes need about a time $t_c$ to become different. The loss during that time should therefore be moderate:

$$\lambda Nt_c\ll1,\qquad\text{or}\qquad N\ll\frac1{\lambda t_c}.$$

This is a heuristic criterion, not a sharp boundary. Beyond it $D$ need not stay constant, and the exponential form of $f$ suggests that the required population may grow exponentially. The power laws above thus describe a range of sizes, not a proven limit $N\to\infty$.

## A model with measured noise

The model is an open Hubbard chain at half filling, with one electron per site, hoppings alternating between $t$ and $0.5t$, and on-site repulsion $U=t$. Energies are in units of $t$ and imaginary times in $1/t$. The trial state is the ground determinant of the hopping term. No constraint is imposed, and the program asserts that the overlaps remain positive throughout the runs.

There are 100 independent populations of 10 walkers, with $\Delta\tau=0.05/t$. The squared error below is the variance of the mean energy of one population over a time $4/t$. The last column is measured over the first $2/t$, without branching.

| $N$ | $\operatorname{Var}E_L$ ($t^2$) | squared error ($t^2$) | $-\ln f$ |
|---:|---:|---:|---:|
| 4 | 0.0076 | $0.81\times10^{-4}$ | 0.10 |
| 8 | 0.0142 | $1.51\times10^{-4}$ | 0.19 |
| 12 | 0.0212 | $2.87\times10^{-4}$ | 0.26 |
| 16 | 0.0281 | $3.73\times10^{-4}$ | 0.33 |

The fitted powers of $N$ are 0.94, 1.13 and 0.89. The program tests that they agree with 1 within 0.25, 0.40 and 0.45. Each squared error comes from 200 block means. For independent Gaussian blocks its relative uncertainty would be about $\sqrt{2/200}=10\%$, which makes the second power uncertain by about 0.1. The data support linear growth over this range but do not fix the powers sharply.

As a check of the sampling, the AFQMC energy for $N=4$ is $-3.2387\pm0.0007\,t$, against $-3.2383\,t$ from deterministic propagation with the same time step. For $N=8$ the values are $-6.5965\pm0.0009\,t$ and $-6.5983\,t$, a difference of about two standard errors. Both pass the test, which allows four standard errors plus a small allowance for population control. The difference at $N=8$ is probably in part systematic, since a population of only 10 walkers raises the energy. For isolated dimers at this step and population the shift is $0.0011\pm0.0004\,t$ at $N=8$ and $0.04\pm0.01\,t$ at $N=200$. This bias is not included in the costs below.

**The noise constant.** One population has $X=10\times4/t=40/t$. For $N=16$,

$$D=\frac{\sigma^2X}{N}=\frac{3.73\times10^{-4}\times40}{16}\,t=0.00093\,t.$$

The average over the four sizes is $D=0.00086\,t$. With $s^2=0.0018\,t^2$ this gives $t_c=D/s^2=0.48/t$, so a block of $4/t$ spans about eight correlation times. Halving the block length multiplies the squared error by 1.96, close to the factor 2 expected for long blocks. The value of $D$ is not sharp: for $N=8$, blocks of $12/t$ give $0.0012\pm0.0001\,t$, against $0.00075\,t$ from the table. The step counts and costs below are proportional to $D$ and may be too low by some tens of percent.

**Production cost.** Let $\epsilon=0.01\,t$ and $e=0.0001\,t$. The targets coincide at $N=0.01/0.0001=100$, where

$$X=\frac{0.00086\times100}{(0.01)^2}\,\frac1t\approx\frac{860}{t},\qquad
\frac{X}{\Delta\tau}\approx1.7\times10^4\ \text{walker steps}.$$

The next table combines this measured noise with the assumed step cost $cN^p$. It illustrates the scaling and is not a timing of the Hubbard program. It also extrapolates $D$ from $N\le16$.

| $N$ | fixed error | walker steps | $C/c$, $p=4$ | $C/c$, $p=3$ |
|---:|:---|---:|---:|---:|
| 50 | total | $0.86\times10^4$ | $5.4\times10^{10}$ | $1.1\times10^9$ |
| 50 | per electron | $3.5\times10^4$ | $2.2\times10^{11}$ | $4.3\times10^9$ |
| 100 | either | $1.7\times10^4$ | $1.7\times10^{12}$ | $1.7\times10^{10}$ |
| 200 | total | $3.5\times10^4$ | $5.5\times10^{13}$ | $2.8\times10^{11}$ |
| 200 | per electron | $0.86\times10^4$ | $1.4\times10^{13}$ | $6.9\times10^{10}$ |

From $N=50$ to $N=200$, quartic production becomes $4^5=1024$ times dearer at fixed total error, but $4^3=64$ times dearer at fixed error per electron. Below $N=100$ the per-electron target is the stricter one; above it, the total target is.

**Equilibration.** Suppose 200 walkers are equilibrated for $5/t$. Then $WT_{\rm eq}=1000/t$, or $2.0\times10^4$ walker steps, and

$$N_*=\frac{0.00086}{(10^{-4})^2\times1000}\approx86.$$

Equilibration therefore matters throughout the second table. At fixed error per electron, the total number of steps is $(3.5+2.0)\times10^4$ for $N=50$ and $(0.86+2.0)\times10^4$ for $N=200$. With $p=4$ the full cost grows by

$$4^4\times\frac{2.86}{5.5}\approx130,$$

about twice the factor 64 for production alone.

**Time step.** Deterministic propagation with $\Delta\tau=0.05/t$ gives biases of $2.16$, $3.19$ and $4.23\times10^{-4}\,t$ for $N=4$, 6 and 8. The increments are nearly equal, and doubling the step multiplies each bias by about 4. The program tests both properties. The last increment belongs to two electrons, so

$$\kappa=\frac{(4.229-3.194)\times10^{-4}}{2\times(0.05)^2}\,t^3=0.0207\,t^3.$$

At $N=200$ the step $0.05/t$ would give a total bias of $0.0207\times200\times0.0025\,t\approx0.010\,t$, as large as the statistical target. Holding the bias at $0.001\,t$ requires $\Delta\tau=0.031/t$ for $N=50$ and $0.016/t$ for $N=200$. The production steps at fixed total error then rise from $1.4\times10^4$ to $1.1\times10^5$, a factor $4^{3/2}=8$ instead of 4.

**Weight limit.** The loss rate measured at $\Delta\tau=0.05/t$ is $\lambda=0.0114\,t$ per electron. Most of it comes from the finite time step. The shift of the fields cancels the part of $\ln w$ that is linear in the fields $x$, but each step leaves a term $\tfrac12U\Delta\tau\,x^{\mathsf T}Cx$, where $C$ is the covariance matrix of the site spins $n_{i\uparrow}-n_{i\downarrow}$. Its variance is $\tfrac12U^2\Delta\tau^2\operatorname{tr}C^2$ per step, and there are $\tau/\Delta\tau$ steps, so it contributes about $U^2\Delta\tau\operatorname{tr}C^2/2N$ to $\lambda$. For isolated dimers $\operatorname{tr}C^2=N/2$, which gives $U^2\Delta\tau/4=0.0125\,t$, close to the measured value. The rate therefore falls roughly in proportion to the step, until only the smaller part due to the local-energy fluctuations is left. At $\Delta\tau=0.05/t$ it gives

$$\frac1{\lambda t_c}=\frac1{0.0114\times0.48}\approx180.$$

At this step the case $N=200$ lies slightly beyond this scale, and $N=100$ is not far below it; a smaller step moves the scale to larger $N$. Their entries show what the power laws give with constant $D$. The growth of $D$ sets in gradually: for isolated dimers at this step with 10 walkers, $D$ rises from $0.0011\,t$ at $N=8$ to about $0.0014\,t$ at $N=100$ and $0.0019\,t$ at $N=200$, the last two uncertain by about 15%. Before they are used to plan a calculation, $D$ should be measured again at a size closer to the intended one, with the intended population.

## Calculated quantities

```
Hubbard chain: hoppings 1 and 0.5 t, U = 1.0 t, step = 0.05 /t
populations = 100, walkers in each = 10
N=4: exact ground energy = -3.23850 t
N=4: exact energy at this step = -3.23829 t
N=4: AFQMC energy = -3.23868 +- 0.00069 t
N=8: exact ground energy = -6.59876 t
N=8: exact energy at this step = -6.59834 t
N=8: AFQMC energy = -6.59651 +- 0.00089 t
N=4: local-energy variance = 0.00760 t^2, squared error of a run of 4/t = 8.096e-05 t^2
N=4: -ln(effective fraction) after 2/t without branching = 0.097
N=8: local-energy variance = 0.01417 t^2, squared error of a run of 4/t = 1.510e-04 t^2
N=8: -ln(effective fraction) after 2/t without branching = 0.193
N=12: local-energy variance = 0.02122 t^2, squared error of a run of 4/t = 2.865e-04 t^2
N=12: -ln(effective fraction) after 2/t without branching = 0.262
N=16: local-energy variance = 0.02811 t^2, squared error of a run of 4/t = 3.727e-04 t^2
N=16: -ln(effective fraction) after 2/t without branching = 0.333
fitted power of N, local-energy variance = 0.94
fitted power of N, squared error = 1.13
fitted power of N, -ln(effective fraction) = 0.89
squared error, half-length over full-length run = 1.96
variance per electron s^2 = 0.00180 t^2
noise constant D = 0.00086 t
correlation time t_c = D/s^2 = 0.48 /t
weight-loss rate lambda = 0.0114 t per electron
size limit 1/(lambda t_c) = 183 electrons
N=4: time-step bias at 0.05/t = 2.158e-04 t, at 0.1/t = 8.597e-04 t
N=6: time-step bias at 0.05/t = 3.194e-04 t, at 0.1/t = 1.272e-03 t
N=8: time-step bias at 0.05/t = 4.229e-04 t, at 0.1/t = 1.685e-03 t
bias coefficient kappa = 0.02071 t^3 per electron
targets: total 0.01 t, per electron 0.0001 t
N=50: walker steps, fixed total = 8.628e+03, fixed per electron = 3.451e+04
N=50, p=4: cost/c, fixed total = 5.393e+10, fixed per electron = 2.157e+11
N=50, p=3: cost/c, fixed total = 1.079e+09, fixed per electron = 4.314e+09
N=100: walker steps, fixed total = 1.726e+04, fixed per electron = 1.726e+04
N=100, p=4: cost/c, fixed total = 1.726e+12, fixed per electron = 1.726e+12
N=100, p=3: cost/c, fixed total = 1.726e+10, fixed per electron = 1.726e+10
N=200: walker steps, fixed total = 3.451e+04, fixed per electron = 8.628e+03
N=200, p=4: cost/c, fixed total = 5.522e+13, fixed per electron = 1.381e+13
N=200, p=3: cost/c, fixed total = 2.761e+11, fixed per electron = 6.903e+10
equilibration: 200 walkers for 5.0 /t = 2.000e+04 steps
equilibration crossover N* = 86 electrons
N=50: step for total bias 0.001 t = 0.0311 /t, walker steps = 1.388e+04
N=200: step for total bias 0.001 t = 0.0155 /t, walker steps = 1.110e+05
```
